\section*{Thermal displacements at a free surface, worked up to Pb(110)}

I treat harmonic solids in the classical limit. The free surface is the plane $z=0$, the solid fills $z\ge 0$, and $\mathbf q$ is a wavevector in the plane, with $q=|\mathbf q|$. A ratio $R$ compares a mean-square displacement at the surface with the same quantity in the bulk at the same temperature.

\subsection*{Problem 1. From static response to thermal motion}

A stable harmonic solid has potential energy $V=\tfrac12\sum_{ij}u_i\Phi_{ij}u_j$. Find $\langle u_iu_j\rangle$ at temperature $T$, and express the bulk value through a Debye temperature.

\textbf{Solution.} I integrate $u_i\,\partial V/\partial u_j$ by parts against the Boltzmann weight. The boundary term vanishes because $\Phi$ is positive definite, so
\begin{equation}
\Big\langle u_i\frac{\partial V}{\partial u_j}\Big\rangle=k_BT\,\delta_{ij}.
\end{equation}
Inserting $\partial V/\partial u_j=\sum_k\Phi_{jk}u_k$ and inverting gives
\begin{equation}
\langle u_iu_j\rangle=k_BT\,G_{ij},\qquad G=\Phi^{-1}.
\label{eq:fdt}
\end{equation}
Here $G_{ij}$ is the static displacement of coordinate $i$ per unit force on coordinate $j$. The masses have dropped out, so a surface changes the classical displacements through its static compliance. For an infinite solid I take \eqref{eq:fdt} as the limit of a large solid held at its far boundary.

In a monatomic cubic crystal of atomic mass $M$, each Cartesian component has $\langle u_\alpha^2\rangle=(k_BT/M)\langle\omega^{-2}\rangle$, averaged over all modes. The Debye density $3\omega^2/\omega_D^3$ gives $\langle\omega^{-2}\rangle=3/\omega_D^2$. With $\hbar\omega_D=k_B\Theta_b$,
\begin{equation}
\langle u_\alpha^2\rangle_b=\frac{3\hbar^2T}{Mk_B\Theta_b^2}.
\label{eq:debye}
\end{equation}

\subsection*{Problem 2. The image argument in a scalar medium}

A scalar displacement $u$ has energy density $\tfrac12\mu|\nabla u|^2$. Find the response at a free surface and its dependence on depth.

\textbf{Solution.} For each $\mathbf q\neq0$ the response $g$ to a unit force at depth $z'$ obeys
\begin{equation}
\mu\,(q^2-\partial_z^2)\,g(z,z')=\delta(z-z'),\qquad \partial_zg\big|_{z=0}=0 .
\end{equation}
An image force of equal sign at $-z'$ cancels the slope at $z=0$:
\begin{equation}
g(z,z')=\frac{e^{-q|z-z'|}+e^{-q(z+z')}}{2\mu q}.
\label{eq:image}
\end{equation}
At $z=z'=0$ this is $1/(\mu q)$, against $1/(2\mu q)$ in the bulk. Every in-plane Fourier component therefore doubles, and so does the variance of $u$ averaged over any in-plane patch for which it is finite.

To follow the depth I keep the wavevectors $q<Q$. The area element in $\mathbf q$ contributes a factor $q$, which cancels the $1/q$, and the ratio at depth $z$ is
\begin{equation}
R(z)=\frac1Q\int_0^Q\!\big(1+e^{-2qz}\big)\,dq=1+\frac{1-e^{-2Qz}}{2Qz}.
\label{eq:depth}
\end{equation}
It starts at 2. For $Qz\gg1$ the excess is $1/(2Qz)$, so it falls as the inverse of the depth.

\subsection*{Problem 3. Does a single lattice site double as well?}

Take a simple cubic lattice with one scalar displacement per site and nearest-neighbour springs $k$. Cut it along a cube face. Find $R$ for one surface site.

\textbf{Solution.} Let $\theta_1,\theta_2$ be the in-plane phases per lattice step and let layers be numbered $n=0,1,2,\dots$ from the surface. For each pair of phases the bulk equation is
\begin{equation}
k\big[(2+s)u_n-u_{n-1}-u_{n+1}\big]=f_n,\qquad s=4\sin^2\tfrac{\theta_1}{2}+4\sin^2\tfrac{\theta_2}{2}.
\end{equation}
Away from the force, solutions decay as $e^{-\kappa n}$ with $2\cosh\kappa=2+s$. At the surface the missing spring is equivalent to setting $u_{-1}=u_0$. The image of layer 0 is therefore layer $-1$, one spacing away:
\begin{equation}
g_{00}=\frac{1+e^{-\kappa}}{2k\sinh\kappa}.
\label{eq:chain}
\end{equation}
The bulk value is $1/(2k\sinh\kappa)$. The ratio $1+e^{-\kappa}$ tends to 2 for long waves and is smaller than 2 for every $\kappa>0$.

Averaging \eqref{eq:chain} over the phases gives $G_0+G_1$, where $G_0$ is the bulk response at the loaded site and $G_1$ that at a nearest neighbour. Force balance at the loaded site reads $6k(G_0-G_1)=1$. With $w=6kG_0$,
\begin{equation}
R_{\rm site}=\frac{G_0+G_1}{G_0}=2-\frac1w .
\label{eq:site}
\end{equation}
Watson's lattice integral supplies
\begin{equation}
w=\frac{\sqrt6}{32\pi^3}\,\Gamma\!\big(\tfrac1{24}\big)\Gamma\!\big(\tfrac5{24}\big)\Gamma\!\big(\tfrac7{24}\big)\Gamma\!\big(\tfrac{11}{24}\big).
\end{equation}
I obtain $w=$ 1.516 and $R_{\rm site}=$ 1.34. The doubling thus belongs to long waves and to patch averages in the continuum, while a site of this lattice gains less. I carry both numbers forward.

\subsection*{Problem 4. Normal displacements of an isotropic elastic solid}

Replace the scalar medium by an isotropic solid with shear modulus $\mu$ and Poisson ratio $\nu<\tfrac12$. Find $R$ for displacements normal to the surface, correlated along the plane.

\textbf{Solution.} In the bulk, a static force of three-dimensional wavevector $\mathbf k$ produces
\begin{equation}
G_{zz}(\mathbf k)=\frac1{\mu k^2}\left[1-\frac{k_z^2}{2(1-\nu)k^2}\right].
\end{equation}
Force and displacement lie in the same plane, so I integrate over $k_z/2\pi$ at fixed $q$. The two terms need
\begin{equation}
\int\frac{dk_z}{2\pi}\frac1{q^2+k_z^2}=\frac1{2q},\qquad
\int\frac{dk_z}{2\pi}\frac{k_z^2}{(q^2+k_z^2)^2}=\frac1{4q},
\end{equation}
and the result is the transform of Kelvin's solution,
\begin{equation}
g_b=\frac{3-4\nu}{8\mu(1-\nu)\,q}.
\label{eq:kelvin}
\end{equation}

At the surface I apply the pressure $p\cos qx$. The displacements
\begin{align}
u_z&=\frac p{2\mu q}\,\big[2(1-\nu)+qz\big]e^{-qz}\cos qx,\\
u_x&=-\frac p{2\mu q}\,\big[1-2\nu-qz\big]e^{-qz}\sin qx
\end{align}
satisfy $\nabla^2\mathbf u+\nabla(\nabla\!\cdot\!\mathbf u)/(1-2\nu)=0$. They give $\sigma_{zz}=-p\cos qx$ and $\sigma_{xz}=0$ at $z=0$. Reading off $u_z$ at the surface gives the transform of Boussinesq's solution,
\begin{equation}
g_s=\frac{1-\nu}{\mu q}.
\label{eq:bouss}
\end{equation}
Both responses vary as $1/q$, which corresponds to $1/r$ along the plane, so their ratio is the same at every in-plane distance:
\begin{equation}
R(\nu)=\frac{g_s}{g_b}=\frac{8(1-\nu)^2}{3-4\nu}=2+\frac{2(1-2\nu)^2}{3-4\nu}.
\label{eq:R}
\end{equation}
The second form shows that $R$ exceeds 2 for $\nu<\tfrac12$ and approaches 2 in the incompressible limit.

The depth law survives. For a point force at depth $z$, I subtract the bulk response from the full response at the same point. The remainder is finite and proportional to $1/\mu$, and $z$ is the one length in the problem. Dimensions then fix the form $f(\nu)/(\mu z)$.

\subsection*{Problem 5. The surface Debye temperature}

Define $\Theta_s$ by writing the normal displacement of a surface atom in the form \eqref{eq:debye}. Relate it to $\Theta_b$, and find the leading quantum correction to the bulk formula.

\textbf{Solution.} At equal $T$ and $M$ the variance scales as $\Theta^{-2}$, so
\begin{equation}
\Theta_s=\frac{\Theta_b}{\sqrt R}.
\label{eq:thetas}
\end{equation}
For $R=2$ this is $\Theta_b/\sqrt2$. In general $\Theta_s$ depends on the displacement component, because $R$ does; here it refers to the normal one.

For the correction I set $y=\Theta_b/T$. Keeping the Bose occupation and the zero-point term multiplies \eqref{eq:debye} by
\begin{equation}
y\left[\frac1{y^2}\int_0^y\frac{x\,dx}{e^x-1}+\frac14\right]=1+\frac{y^2}{36}+O(y^4).
\label{eq:quantum}
\end{equation}
The linear terms cancel, which leaves a correction quadratic in $\Theta_b/T$.

\subsection*{Problem 6. Pb(110) with a Lindemann estimate}

Estimate $\Theta_s$ and the normal displacements of Pb(110) at 500 K. Find the temperature at which the surface reaches the Lindemann threshold of the bulk.

\textbf{Solution.} The compiled room-temperature constants (D. N. Blaschke) are $C_{11}=$ 49.66 GPa, $C_{12}=$ 42.31 GPa and $C_{44}=$ 14.98 GPa. The compiled Debye temperature (Wikipedia, temperature not stated) is 105 K. I use all four unchanged at 500 K, with $M=$ 207.2 amu.

\emph{Poisson ratio.} I replace the cubic crystal by an isotropic medium. Its bulk modulus is $B=(C_{11}+2C_{12})/3$, and I take two averages for its shear modulus:
\begin{equation}
\mu_V=\frac{C_{11}-C_{12}+3C_{44}}5,\qquad
\mu_R=\frac{5(C_{11}-C_{12})C_{44}}{4C_{44}+3(C_{11}-C_{12})}.
\end{equation}
With $\nu=(3B-2\mu)/[2(3B+\mu)]$, the Voigt value $\mu_V$ gives $\nu=$ 0.392 and the Reuss value $\mu_R$ gives $\nu=$ 0.429. Equation \eqref{eq:R} turns these into $R=$ 2.07 and 2.03. The choice of average moves $R$ by less than a twentieth.

\emph{Lindemann threshold.} I assume a nearest-neighbour distance $d=$ 0.35 nm and a critical fraction $L=$ 0.1 of it for the total rms displacement. One component then reaches the threshold when $\langle u_\alpha^2\rangle=L^2d^2/3$. With \eqref{eq:debye}, the bulk and surface temperatures are
\begin{equation}
T_b=\frac{L^2d^2Mk_B\Theta_b^2}{9\hbar^2},\qquad T_s=\frac{T_b}{R}.
\label{eq:lind}
\end{equation}
The ratio $T_s/T_b$ contains neither $L$ nor $d$. I identify $T_b$ with the melting temperature of the model; it comes out as 641 K, so 500 K lies below melting.

\emph{Results.} The bulk rms displacement per component is 0.178 \AA, and the threshold is 0.202 \AA. From \eqref{eq:quantum}, the quadratic correction to the bulk variance is 0.12\%. Multiplying the bulk variance by each $R$ gives the surface values:

\begin{center}
\begin{tabular}{lcccc}
Model for $R$ & $R$ & $\Theta_s$ (K) & normal rms (\AA) & $T_s$ (K)\\
\hline
scalar lattice site & 1.34 & 90.7 & 0.207 & 478\\
scalar continuum & 2 & 74.2 & 0.252 & 320\\
elastic, Voigt & 2.07 & 73.1 & 0.257 & 310\\
elastic, Reuss & 2.03 & 73.7 & 0.254 & 315
\end{tabular}
\end{center}

The first row borrows the cube-face site of Problem 3. The other rows assume that the continuum ratio applies to an atom. At 500 K all four models put the normal motion of the surface above the threshold, while the bulk remains below it.

\emph{Depth below (110).} The orientation enters through the layer geometry. In an fcc crystal a (110) layer has one atom per rectangle of sides $d$ and $\sqrt2\,d$, and successive layers are $d/2$ apart. I replace the in-plane Brillouin zone by a disk of equal area:
\begin{equation}
\frac{\pi Q^2}{(2\pi)^2}=\frac1{\sqrt2\,d^2}\quad\Rightarrow\quad Qd=\sqrt{2\sqrt2\,\pi}.
\end{equation}
Layer $m$ below the outermost one has $2Qz=mQd$. The scalar profile \eqref{eq:depth} then gives a fractional excess of 1 at the outermost layer, 0.318 one layer down and 0.167 two layers down. For large $m$ it becomes $1/(mQd)$, the inverse-depth law counted in (110) layers.